# The 9-3 adhesion law of a monolayer on an oxide half-space: a numerical check

```python
"""
Result under test: a flat monolayer above a uniform half-space, with additive
Lennard-Jones pair energies 4*eps*((sigma/r)^12 - (sigma/r)^6), has the energy
per area U(d) = A/d^9 - B/d^3, and its stiffness at the minimum is
U''(d0) = 27*Gamma/d0^2.
d: height above the continuum face; d0: equilibrium height;
Gamma = -U(d0): adhesion energy per area; rho: site density of the half-space;
n_s: atoms per area of the monolayer. Working units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Round model parameters; the NiO values are rough.
eps = 0.005
sigma = 0.33
n_s = 30.0
lattice_constant = 0.42
spacing = lattice_constant / 2
rho = 1 / spacing**3
optical_permittivity = 5.0
bending_rigidity = 1.0
polarizability_volume = 0.001
temperature = 350.0
sheet_density_cm2 = 1e13
formal_charge = 2.0

e = const.e
kT = const.k * temperature / e
to_J_m2 = e * 1e18            # eV/nm^2 to J/m^2
to_GPa = e * 1e27 / 1e9       # eV/nm^3 to GPa
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm


def close(value, expected, tolerance):
    return abs(value - expected) <= tolerance * abs(expected)


def well(energy, low, high):
    """Position, depth and curvature of a minimum, found numerically."""
    x = minimize_scalar(energy, bounds=(low, high), method="bounded",
                        options={"xatol": 1e-11}).x
    h = 0.005 * x
    curvature = (-energy(x + 2*h) + 16*energy(x + h) - 30*energy(x)
                 + 16*energy(x - h) - energy(x - 2*h)) / (12 * h**2)
    return x, -energy(x), curvature


# Quadrature over a half-space: depth z = d/u, lateral radius s = z*tan(theta)
nodes, weights = np.polynomial.legendre.leggauss(50)
u_grid, theta_grid = np.meshgrid((nodes + 1) / 2, (nodes + 1) * np.pi / 4)
grid_weight = np.outer(weights * np.pi / 4, weights / 2)


def half_space_integral(function, d):
    z = d / u_grid
    s = z * np.tan(theta_grid)
    jacobian = (z / np.cos(theta_grid)**2) * (d / u_grid**2)
    return np.sum(grid_weight * 2 * np.pi * s * jacobian * function(s, z))


def pair_energy(r_squared):
    x = sigma**2 / r_squared
    return 4 * eps * (x**6 - x**3)


def energy_quadrature(d):
    return n_s * rho * half_space_integral(
        lambda s, z: pair_energy(s**2 + z**2), d)


# Derived law
A = 4 * np.pi * eps * rho * n_s * sigma**12 / 45
B = 4 * np.pi * eps * rho * n_s * sigma**6 / 6
d0 = (2 / 5)**(1 / 6) * sigma
Gamma = 2 * B / (3 * d0**3)
k = 27 * Gamma / d0**2


def energy_law(d):
    return A / d**9 - B / d**3


for d in (0.22, 0.28, 0.40, 0.80):
    assert close(energy_quadrature(d), energy_law(d), 1e-7)
    reduced = -Gamma * (1.5 * (d0 / d)**3 - 0.5 * (d0 / d)**9)
    assert close(energy_quadrature(d), reduced, 1e-7)
d_num, Gamma_num, k_num = well(energy_quadrature, 0.2, 0.5)
assert close(d_num, d0, 1e-6)
assert close(Gamma_num, Gamma, 1e-7)
assert close(k_num, k, 1e-4)
ratio_num = k_num * d_num**2 / Gamma_num


# Discrete atomic planes, each laterally averaged; h is the height above the top
# plane. The continuum face lies half a gap above that plane: d = h - gap/2.
def energy_planes(h, gap, count):
    z = h + gap * np.arange(count)
    per_atom = 4 * np.pi * eps * rho * gap * np.sum(
        sigma**12 / (5 * z**10) - sigma**6 / (2 * z**4))
    return n_s * per_atom


fine_gap = sigma / 100
h_fine, Gamma_fine, k_fine = well(
    lambda h: energy_planes(h, fine_gap, 40000), 0.2, 0.5)
d_fine = h_fine - fine_gap / 2
ratio_fine = k_fine * d_fine**2 / Gamma_fine
assert close(d_fine, d0, 1e-3)         # slicing error is of order (gap/d0)^2
assert close(ratio_fine, 27, 1e-3)

h_one, Gamma_one, k_one = well(lambda h: energy_planes(h, spacing, 1), 0.2, 0.5)
ratio_one = k_one * h_one**2 / Gamma_one
assert close(ratio_one, 40, 1e-3)

h_lay, Gamma_lay, k_lay = well(
    lambda h: energy_planes(h, spacing, 4000), 0.2, 0.5)
ratio_lay = k_lay * h_lay**2 / Gamma_lay
ratio_lay_face = k_lay * (h_lay - spacing / 2)**2 / Gamma_lay
assert 27 < ratio_lay < 40


# Explicit sum over sites, for one layer atom at a lateral offset
def energy_sites(x_offset, y_offset, h, count=12, reach=60):
    i = np.arange(-reach, reach + 1) * spacing
    z = h + spacing * np.arange(count)
    r_squared = ((i - x_offset)[:, None, None]**2
                 + (i - y_offset)[None, :, None]**2 + z[None, None, :]**2)
    return np.sum(pair_energy(r_squared))


offsets = np.arange(4) * spacing / 4
site_average = np.mean([energy_sites(x, y, h_lay) for x in offsets for y in offsets])
assert close(n_s * site_average, energy_planes(h_lay, spacing, 12), 1e-4)
corrugation = abs(energy_sites(0, 0, h_lay)
                  - energy_sites(spacing / 2, spacing / 2, h_lay))

# Screening inside the oxide: image energy against pairwise polarization energy
# of a unit dipole at unit height (Gaussian units)
def screening_factor(permittivity):
    return 2 / 3 * (permittivity + 2) / (permittivity + 1)


for permittivity in (1.5, optical_permittivity, 12.0):
    site_response = 3 / (4 * np.pi) * (permittivity - 1) / (permittivity + 2)
    image = (permittivity - 1) / (permittivity + 1)
    for axis_cos2, image_field in (
            (lambda s, z: z**2 / (s**2 + z**2), 2 * image / 2**3),
            (lambda s, z: s**2 / (2 * (s**2 + z**2)), image / 2**3)):
        field_squared = half_space_integral(
            lambda s, z: (1 + 3 * axis_cos2(s, z)) / (s**2 + z**2)**3, 1.0)
        pairwise = -0.5 * site_response * field_squared
        assert close(-0.5 * image_field / pairwise,
                     screening_factor(permittivity), 1e-7)

f = screening_factor(optical_permittivity)
d_scr, Gamma_scr, k_scr = well(lambda d: A / d**9 - f * B / d**3, 0.2, 0.5)
assert close(d_scr / d0, f**(-1 / 6), 1e-6)
assert close(Gamma_scr / Gamma, f**1.5, 1e-6)
assert close(k_scr / k, f**(11 / 6), 1e-4)

# Thermal bending of the layer in its harmonic well
u2 = kT / (8 * np.sqrt(bending_rigidity * k))
u2_modes = quad(lambda q: q / (2 * np.pi) * kT / (bending_rigidity * q**4 + k),
                0, np.inf, epsabs=0, epsrel=1e-9)[0]
assert close(u2_modes, u2, 1e-6)
thermal_shift = 7.5 * u2 / d0

# Leading anharmonic shift checked on a stiff rigid patch by a Boltzmann average
patch_area = 1e4 * kT / Gamma
patch_u2 = kT / (patch_area * k)
u = np.linspace(-10, 10, 20001) * np.sqrt(patch_u2)
boltzmann = np.exp(-patch_area * (energy_law(d0 + u) - energy_law(d0)) / kT)
patch_shift = np.sum(u * boltzmann) / np.sum(boltzmann)
assert close(patch_shift, 7.5 * patch_u2 / d0, 1e-2)

# Pressure of a gate field that ends on the charged layer
sheet_charge = e * sheet_density_cm2 * 1e4
gate_pressure = sheet_charge**2 / (2 * const.epsilon_0) / 1e9      # GPa
gate_shift_pm = gate_pressure / (k * to_GPa) * 1e3


# Field of the rocksalt charges; half weights at patch edges keep planes neutral
def mean_square_field(h, reach, count=6):
    i = np.arange(-reach, reach + 1)
    w = np.where(abs(i) == reach, 0.5, 1.0) * (-1.0)**i
    planes = np.arange(count)
    q = (formal_charge * w[:, None, None] * w[None, :, None]
         * ((-1.0)**planes)[None, None, :])
    total = []
    for x in np.arange(6) * spacing / 3:
        for y in np.arange(6) * spacing / 3:
            dx = (x - i * spacing)[:, None, None]
            dy = (y - i * spacing)[None, :, None]
            dz = (h + planes * spacing)[None, None, :]
            g = coulomb * q / (dx**2 + dy**2 + dz**2)**1.5
            total.append(np.sum(g*dx)**2 + np.sum(g*dy)**2 + np.sum(g*dz)**2)
    return np.mean(total)


field2 = mean_square_field(h_lay, 30)
assert close(mean_square_field(h_lay, 16), field2, 1e-3)
polarization = polarizability_volume * field2 / (2 * coulomb)

print("INPUTS")
print(f"pair well depth eps = {eps*1e3:.1f} meV")
print(f"pair length sigma = {sigma:.2f} nm")
print(f"monolayer density n_s = {n_s:.0f} per nm^2")
print(f"NiO lattice constant (rough) = {lattice_constant:.2f} nm")
print(f"plane and site spacing = {spacing:.2f} nm")
print(f"site density rho = {rho:.2f} per nm^3")
print("CONTINUUM 9-3 LAW")
print(f"repulsion coefficient A = {A:.4e} eV nm^7")
print(f"attraction coefficient B = {B:.5f} eV nm")
print(f"d0/sigma = {d0/sigma:.5f}")
print(f"equilibrium height d0 = {d0:.4f} nm")
print(f"adhesion energy Gamma = {Gamma:.4f} eV/nm^2 = {Gamma*to_J_m2:.4f} J/m^2")
print(f"adhesion per layer atom = {Gamma/n_s*1e3:.2f} meV")
print(f"stiffness k = {k:.2f} eV/nm^4 = {k*to_GPa:.2f} GPa/nm")
print(f"k d0^2/Gamma from quadrature = {ratio_num:.4f}")
print(f"same from planes sigma/100 apart = {ratio_fine:.4f}")
print(f"same for a single plane = {ratio_one:.4f}")
print("DISCRETE NiO(001) PLANES, SAME PAIR PARAMETERS")
print(f"height above top plane h = {h_lay:.4f} nm")
print(f"continuum prediction of h = {d0+spacing/2:.4f} nm")
print(f"adhesion energy = {Gamma_lay*to_J_m2:.4f} J/m^2")
print(f"adhesion, discrete/continuum = {Gamma_lay/Gamma:.3f}")
print(f"stiffness = {k_lay*to_GPa:.2f} GPa/nm")
print(f"stiffness, discrete/continuum = {k_lay/k:.3f}")
print(f"k h^2/Gamma, h from top plane = {ratio_lay:.2f}")
print(f"k (h-spacing/2)^2/Gamma, from face = {ratio_lay_face:.2f}")
print(f"27 Gamma/h^2 over true discrete k = {27/ratio_lay:.3f}")
print(f"top-to-hollow energy change at fixed h = {corrugation*1e3:.3f} meV/atom")
print("SCREENING BOUND")
print(f"optical permittivity (rough) = {optical_permittivity:.1f}")
print(f"attraction factor f = {f:.4f}")
print(f"d0 factor = {d_scr/d0:.4f}")
print(f"Gamma factor = {Gamma_scr/Gamma:.4f}")
print(f"k factor = {k_scr/k:.4f}")
print("TEMPERATURE, GATE AND IONIC FIELD")
print(f"temperature = {temperature:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"bending rigidity = {bending_rigidity:.1f} eV")
print(f"rms thermal displacement = {np.sqrt(u2)*1e3:.2f} pm")
print(f"rms displacement/d0 = {np.sqrt(u2)/d0:.4f}")
print(f"mean outward thermal shift = {thermal_shift*1e3:.2f} pm")
print(f"sheet density = {sheet_density_cm2:.1e} per cm^2")
print(f"gate pressure = {gate_pressure*1e3:.2f} MPa")
print(f"shift by gate pressure = {gate_shift_pm:.3f} pm")
print(f"formal ion charge = {formal_charge:.0f} e")
print(f"polarizability volume = {polarizability_volume:.4f} nm^3")
print(f"rms ionic field at h = {np.sqrt(field2):.3f} V/nm")
print(f"polarization energy = {polarization*1e3:.3f} meV/atom")
print(f"discrete-plane adhesion per atom = {Gamma_lay/n_s*1e3:.2f} meV")
print("no test failed")
```

Printed output:

```
INPUTS
pair well depth eps = 5.0 meV
pair length sigma = 0.33 nm
monolayer density n_s = 30 per nm^2
NiO lattice constant (rough) = 0.42 nm
plane and site spacing = 0.21 nm
site density rho = 107.98 per nm^3
CONTINUUM 9-3 LAW
repulsion coefficient A = 7.5439e-06 eV nm^7
attraction coefficient B = 0.04381 eV nm
d0/sigma = 0.85837
equilibrium height d0 = 0.2833 nm
adhesion energy Gamma = 1.2850 eV/nm^2 = 0.2059 J/m^2
adhesion per layer atom = 42.83 meV
stiffness k = 432.41 eV/nm^4 = 69.28 GPa/nm
k d0^2/Gamma from quadrature = 27.0000
same from planes sigma/100 apart = 26.9951
same for a single plane = 40.0000
DISCRETE NiO(001) PLANES, SAME PAIR PARAMETERS
height above top plane h = 0.3247 nm
continuum prediction of h = 0.3883 nm
adhesion energy = 0.3008 J/m^2
adhesion, discrete/continuum = 1.461
stiffness = 103.36 GPa/nm
stiffness, discrete/continuum = 1.492
k h^2/Gamma, h from top plane = 36.23
k (h-spacing/2)^2/Gamma, from face = 16.59
27 Gamma/h^2 over true discrete k = 0.745
top-to-hollow energy change at fixed h = 4.355 meV/atom
SCREENING BOUND
optical permittivity (rough) = 5.0
attraction factor f = 0.7778
d0 factor = 1.0428
Gamma factor = 0.6859
k factor = 0.6308
TEMPERATURE, GATE AND IONIC FIELD
temperature = 350 K, kT = 30.16 meV
bending rigidity = 1.0 eV
rms thermal displacement = 13.46 pm
rms displacement/d0 = 0.0475
mean outward thermal shift = 4.80 pm
sheet density = 1.0e+13 per cm^2
gate pressure = 14.50 MPa
shift by gate pressure = 0.209 pm
formal ion charge = 2 e
polarizability volume = 0.0010 nm^3
rms ionic field at h = 1.191 V/nm
polarization energy = 0.493 meV/atom
discrete-plane adhesion per atom = 62.58 meV
no test failed
```
